# Diffusion-Limited Vacancy–Interstitial Recombination from Capture Radius and Relative Diffusivity, part 1

(Sections cited here and not found follow in the second part.)

## I. The pair problem and the steady coefficient

### Dimensions and symmetry

Let interstitials and vacancies be distributed through a crystal with uniform mean concentrations \(C_I\) and \(C_V\), each a number per volume. Every recombination event removes one defect of each kind. At low concentration the number of events per volume and time is proportional to the number of interstitial–vacancy pairs, so we write

\[
\mathcal R = k\,C_I C_V. \tag{1}
\]

The left side has dimension \(\text{length}^{-3}\,\text{time}^{-1}\) and the product of concentrations has dimension \(\text{length}^{-6}\). The recombination coefficient \(k\) therefore has dimension \(\text{length}^{3}\,\text{time}^{-1}\).

Suppose that two defects annihilate as soon as their separation falls to a capture radius \(r_c\), and that until then they diffuse freely with diffusivities \(D_I\) and \(D_V\). The model then contains one length and two quantities of dimension \(\text{length}^2\,\text{time}^{-1}\). If \(k\) has a long-time limit that does not depend on concentration, it must have the form

\[
k = r_c\,(D_I+D_V)\;\varphi\!\left(\frac{D_I}{D_I+D_V}\right), \tag{2}
\]

where \(\varphi\) is a dimensionless function. The capture condition involves the distance between the defects and is unchanged when their names are exchanged. Hence \(\varphi(\beta)=\varphi(1-\beta)\).

The coefficient is thus proportional to the radius of the capture sphere, and not to its area or volume. Dimensions and symmetry leave \(\varphi\) otherwise open. The derivation below shows that it is the constant \(4\pi\).

Two dimensionless groups were set aside in Eq. (2). The first is \(r_c^3C\), where \(C\) stands for either concentration; it is small when the defects are dilute. The second is \(Dt/r_c^2\), with \(D=D_I+D_V\); it is large once the initial transient has passed. The transient is treated in the second half.

### The model

Four assumptions define the pair problem.

1. The defects move independently until they meet. There is no electrostatic or elastic force between them.
2. Each diffusivity is isotropic. In a cubic crystal such as silicon or germanium this follows from symmetry, because a second-rank tensor invariant under the cubic group is a multiple of the unit tensor. In a hexagonal polytype of SiC the diffusivities along and across the axis may differ, and the spherical solution below then needs modification.
3. Motion is continuous on the scale of \(r_c\). Real defects jump between sites. Unless \(r_c\) is much larger than the jump length, the radius in the final formula is an effective one, defined by the value of \(k\) that it reproduces.
4. Contact at \(r_c\) leads to annihilation without a further barrier.

### The equation for two moving defects

Place one interstitial at \(\mathbf r_I\) and one vacancy at \(\mathbf r_V\). Let \(p(\mathbf r_I,\mathbf r_V,t)\) be the joint probability density that both still exist and occupy these positions. During a short time \(\tau\) they undergo random displacements \(\boldsymbol\delta_I\) and \(\boldsymbol\delta_V\). Away from contact,

\[
p(\mathbf r_I,\mathbf r_V,t+\tau)=
\big\langle p(\mathbf r_I-\boldsymbol\delta_I,\mathbf r_V-\boldsymbol\delta_V,t)\big\rangle, \tag{3}
\]

where the brackets average over the displacements. For unbiased, isotropic and independent motion, with Cartesian indices \(a,b\),

\[
\begin{aligned}
\langle\delta_{I,a}\rangle&=\langle\delta_{V,a}\rangle=0, &
\langle\delta_{I,a}\delta_{I,b}\rangle&=2D_I\tau\,\delta_{ab},\\
\langle\delta_{V,a}\delta_{V,b}\rangle&=2D_V\tau\,\delta_{ab}, &
\langle\delta_{I,a}\delta_{V,b}\rangle&=0.
\end{aligned} \tag{4}
\]

Here \(\delta_{ab}\) is the Kronecker symbol. The last average vanishes because the two displacements are independent and each has zero mean.

Expand the right side of Eq. (3) to second order in the displacements. The first-order terms average to zero. The second-order terms carry a factor \(1/2\), which cancels the 2 in Eq. (4). Subtracting \(p(\mathbf r_I,\mathbf r_V,t)\), dividing by \(\tau\) and letting \(\tau\to0\) gives

\[
\frac{\partial p}{\partial t}=D_I\nabla_I^2p+D_V\nabla_V^2p. \tag{5}
\]

### Why the diffusivities add

Capture depends on the separation, so we introduce

\[
\mathbf r=\mathbf r_I-\mathbf r_V,\qquad
\mathbf X=\frac{D_V\mathbf r_I+D_I\mathbf r_V}{D},\qquad
D=D_I+D_V. \tag{6}
\]

The weights in \(\mathbf X\) are crossed: the position of the interstitial is multiplied by the diffusivity of the vacancy. This choice removes the mixed derivatives. By the chain rule,

\[
\nabla_I=\nabla_r+\frac{D_V}{D}\nabla_X,\qquad
\nabla_V=-\nabla_r+\frac{D_I}{D}\nabla_X. \tag{7}
\]

Squaring each operator and multiplying by its diffusivity,

\[
\begin{aligned}
D_I\nabla_I^2&=D_I\nabla_r^2+\frac{2D_ID_V}{D}\nabla_r\!\cdot\!\nabla_X+\frac{D_ID_V^2}{D^2}\nabla_X^2,\\
D_V\nabla_V^2&=D_V\nabla_r^2-\frac{2D_ID_V}{D}\nabla_r\!\cdot\!\nabla_X+\frac{D_VD_I^2}{D^2}\nabla_X^2.
\end{aligned} \tag{8}
\]

The mixed terms cancel in the sum. The coefficient of \(\nabla_X^2\) is \(D_ID_V(D_V+D_I)/D^2=D_ID_V/D\). Therefore

\[
\frac{\partial p}{\partial t}=D\nabla_r^2p+\frac{D_ID_V}{D}\nabla_X^2p. \tag{9}
\]

The separation diffuses with \(D_I+D_V\). The minus sign in \(\mathbf r_I-\mathbf r_V\) does not produce a difference of diffusivities, because diffusivity measures a variance. From Eq. (4), the variance per axis of \(\boldsymbol\delta_I-\boldsymbol\delta_V\) is \(2D_I\tau+2D_V\tau\): the minus sign is squared, and the cross term is zero.

The change of variables also preserves volume. For each axis its determinant is

\[
\det\begin{pmatrix}1&-1\\ D_V/D&D_I/D\end{pmatrix}
=\frac{D_I}{D}+\frac{D_V}{D}=1, \tag{10}
\]

so \(d^3r_I\,d^3r_V=d^3r\,d^3X\), and no extra factor enters when pairs are counted.

### From one pair to a rate per volume

Let the single pair start at random in a volume \(\Omega\) that is large compared with both \(r_c^3\) and the cube of the distance diffused. Apart from the small excluded region inside the capture sphere, the initial density is \(p=1/\Omega^2\). It does not depend on \(\mathbf X\), and Eq. (9) preserves this property away from the outer boundary. We may therefore write

\[
p=\frac{g(r,t)}{\Omega^2}, \tag{11}
\]

where \(g\) is the pair density relative to that of defects that do not react. It obeys

\[
\frac{\partial g}{\partial t}=\frac{D}{r^2}\frac{\partial}{\partial r}\!\left(r^2\frac{\partial g}{\partial r}\right),\qquad r>r_c, \tag{12}
\]

\[
g(r_c,t)=0,\qquad g(\infty,t)=1,\qquad g(r,0)=1\ \text{ for } r>r_c. \tag{13}
\]

The first condition expresses immediate annihilation at contact. The second says that defects far apart have not yet been influenced by each other. The third says that the initial positions are uncorrelated.

The current of \(g\) in separation space is \(-D\,\partial g/\partial r\) in the outward direction. Reaction is an inward flow, so its sign is reversed. Through the capture sphere the inward flow is

\[
\Phi(t)=4\pi r_c^2D\left.\frac{\partial g}{\partial r}\right|_{r_c}. \tag{14}
\]

The probability per time that the pair reacts is the flow of \(p\) through this sphere, integrated over \(\mathbf X\). The integral supplies a factor \(\Omega\), so the result is \(\Omega\,\Phi/\Omega^2=\Phi/\Omega\).

Now put \(N_I\) interstitials and \(N_V\) vacancies in the volume. There are \(N_IN_V\) distinct pairs. While only a small fraction of the defects has reacted, the contributions of the pairs add, and the number of events per volume and time is

\[
\mathcal R=\frac{1}{\Omega}\,N_IN_V\,\frac{\Phi}{\Omega}=\Phi\,C_IC_V. \tag{15}
\]

Comparison with Eq. (1) identifies the coefficient as \(\Phi\). No factor \(1/2\) appears, because the two species are distinct and each pair has been counted once.

### Steady solution

At long times \(g\) approaches a stationary profile near the sphere. Equation (12) then requires \(r^2g'\) to be a constant \(A\), and one integration gives

\[
g=B-\frac{A}{r}. \tag{16}
\]

The condition at infinity sets \(B=1\), and the condition at contact sets \(A=r_c\). Thus

\[
g(r)=1-\frac{r_c}{r},\qquad g'(r)=\frac{r_c}{r^2}. \tag{17}
\]

Inserting \(g'(r_c)=1/r_c\) in Eq. (14) gives the diffusion-limited coefficient

\[
\boxed{k=4\pi r_c^2D\,\frac1{r_c}=4\pi r_c(D_I+D_V).} \tag{18}
\]

This fixes \(\varphi=4\pi\) in Eq. (2). The area of the sphere contributes \(r_c^2\), while the gradient at its surface contributes \(1/r_c\). A larger sphere has more surface, but its depleted surroundings extend proportionally farther and the gradient is weaker. The product grows linearly with the radius.

The inward flow through a sphere of any radius \(r>r_c\) is \(4\pi r^2D\,r_c/r^2=4\pi r_cD\). It is the same at every distance, as a steady state without sources requires. The depletion is long-ranged: at \(r=2r_c\) the pair density is half its distant value.

If the vacancy is immobile, \(k=4\pi r_cD_I\), the coefficient for a fixed trap. If the two diffusivities are equal, \(k=8\pi r_cD_I\). When one species is much faster than the other, its diffusivity determines \(k\) to leading order.

### When contact is not enough

Assumption 4 can be relaxed by letting defects at contact react at a finite rate. Let the rate per volume be \(k_a\,g(r_c)\,C_IC_V\), where \(k_a\) is the coefficient that would apply if diffusion kept \(g(r_c)=1\). The steady solution is still \(g=1-A/r\), now with \(A=r_c[1-g(r_c)]\). The diffusive supply \(4\pi DA\) must equal the reaction rate at contact:

\[
k_D\,[1-g(r_c)]=k_a\,g(r_c),\qquad k_D=4\pi r_cD. \tag{19}
\]

Solving for the contact value and multiplying by \(k_a\),

\[
g(r_c)=\frac{k_D}{k_D+k_a},\qquad
k=\frac{k_Dk_a}{k_D+k_a}. \tag{20}
\]

Equation (18) is recovered for \(k_a\gg k_D\), which is the meaning of "diffusion-limited". Relative to \(k_D\), the coefficient falls short by the fraction \(k_D/(k_D+k_a)\). In the opposite limit \(k\to k_a\): the pair density stays nearly uniform, and the diffusivities drop out.

### When the defects interact

Charged defects violate assumption 1. Let their interaction energy be \(U(r)\), with \(U(\infty)=0\). The forces on the two defects are opposite, \(-\nabla_rU\) on the interstitial and \(+\nabla_rU\) on the vacancy. By the Einstein relation each drifts with velocity \(D_i/(k_BT)\) times its force, where \(i\) is \(I\) or \(V\), \(k_B\) is the Boltzmann constant and \(T\) the temperature. The relative drift velocity is therefore \(-D\nabla_rU/(k_BT)\), again with the summed diffusivity. The inward flow becomes

\[
\Phi=4\pi r^2D\left(g'+\frac{gU'}{k_BT}\right)
=4\pi r^2D\,e^{-U/k_BT}\frac{d}{dr}\!\left(e^{U/k_BT}g\right). \tag{21}
\]

In the steady state \(\Phi\) is independent of \(r\). Multiply by \(e^{U/k_BT}/(4\pi Dr^2)\) and integrate from \(r_c\) to infinity. The right side gives \(1-0\), so

\[
k=4\pi r_{\rm eff}D,\qquad
\frac1{r_{\rm eff}}=\int_{r_c}^{\infty}\frac{e^{U/k_BT}}{r^2}\,dr. \tag{22}
\]

For \(U=0\) the integral is \(1/r_c\). An attraction, \(U<0\), reduces the integrand and enlarges the effective radius; a repulsion reduces the radius. The factor \(4\pi D\) is unchanged.

## II. Transient, bulk decay and a worked case

### Symbols and results carried over

Interstitials and vacancies have concentrations \(C_I,C_V\) and diffusivities \(D_I,D_V\). They annihilate at separation \(r_c\), and their separation diffuses with \(D=D_I+D_V\). The relative pair density \(g(r,t)\) obeys the radial diffusion equation (12) with the conditions (13). The inward flow (14) is the recombination coefficient, and its steady value is \(k=4\pi r_cD\). From here on there is again no force between the defects and no barrier at contact.

### Approach to the steady state

At \(t=0\) the pair density is uniform right up to the capture sphere. Pairs that happen to be close react early, and the coefficient starts above its steady value. To find its time dependence, define the depletion \(h=1-g\) and the product \(u=rh\). Since \(h=u/r\),

\[
r^2\frac{\partial h}{\partial r}=r\frac{\partial u}{\partial r}-u,\qquad
\frac{\partial}{\partial r}\!\left(r^2\frac{\partial h}{\partial r}\right)
=\frac{\partial u}{\partial r}+r\frac{\partial^2u}{\partial r^2}-\frac{\partial u}{\partial r}
=r\frac{\partial^2u}{\partial r^2}. \tag{23}
\]

The depletion obeys the same linear equation as \(g\), because the constant 1 has no derivatives. Dividing Eq. (23) by \(r^2\) and multiplying by \(D\) gives \(\partial h/\partial t=(D/r)\,\partial^2u/\partial r^2\). Multiplication by \(r\) leaves a one-dimensional diffusion equation,

\[
\frac{\partial u}{\partial t}=D\frac{\partial^2u}{\partial r^2},\qquad
u(r_c,t)=r_c,\qquad u(r,0)=0,\qquad u(\infty,t)=0. \tag{24}
\]

The boundary value is \(r_c\) because \(h=1\) at contact.

Measured from \(r_c\), this problem on a half-line contains no length other than \(\sqrt{Dt}\). We therefore try

\[
u=r_cF(\eta),\qquad \eta=\frac{r-r_c}{\sqrt{4Dt}}. \tag{25}
\]

The derivatives are \(\partial u/\partial t=-r_c\,\eta F'/(2t)\) and \(\partial^2u/\partial r^2=r_cF''/(4Dt)\). Substitution and multiplication by \(4t/r_c\) give

\[
F''+2\eta F'=0. \tag{26}
\]

Hence \(F'\) is proportional to \(e^{-\eta^2}\). With \(F(0)=1\) and \(F(\infty)=0\), the solution is the complementary error function

\[
F(\eta)=\operatorname{erfc}\eta=\frac{2}{\sqrt\pi}\int_\eta^\infty e^{-y^2}\,dy. \tag{27}
\]

The pair density is therefore

\[
g(r,t)=1-\frac{r_c}{r}\operatorname{erfc}\!\left(\frac{r-r_c}{\sqrt{4Dt}}\right). \tag{28}
\]

For the flow we need its slope at contact. Differentiating the factor \(r_c/r\) contributes \(+r_c/r^2\), which becomes \(1/r_c\). Differentiating the error function contributes \((2/\sqrt\pi)/\sqrt{4Dt}=1/\sqrt{\pi Dt}\). Thus

\[
\left.\frac{\partial g}{\partial r}\right|_{r_c}=\frac1{r_c}+\frac1{\sqrt{\pi Dt}}, \tag{29}
\]

and Eq. (14) yields

\[
k(t)=4\pi r_cD\left(1+\frac{r_c}{\sqrt{\pi Dt}}\right). \tag{30}
\]

The steady coefficient is reached when the diffusion length is much larger than the capture radius. The approach is slow, because the relative excess falls as \(t^{-1/2}\). To reduce it to a fraction \(\epsilon\) takes the time

\[
t_\epsilon=\frac{r_c^2}{\pi D\epsilon^2}. \tag{31}
\]

The divergence at \(t\to0\) comes from the initial step in \(g\) at the sphere. It belongs to the continuum model and should not be applied at times comparable with the interval between atomic jumps.

A direct numerical solution of Eq. (12) tests this result. At \(t=r_c^2/D\) it gives \(k(t)/k=1.564\), in agreement with Eq. (30). At \(t=1000\,r_c^2/D\) both give 1.018. The profile (28) was tested against the same solution.

We have derived the steady recombination coefficient \(4\pi r_c(D_I+D_V)\) and the slow transient by which it is approached. What remains is to follow the fate of a single pair and the decay of the concentrations, to see how far the decay law can be trusted, to include thermal generation, and to work through a numerical example.
